# Inverse-linear basis convergence of the two-electron Darwin term in helium: a numerical check

```python
# Helium ground state, atomic units. u = r12, phi(r) = psi(r,r), delta = <delta(r12)>.
# Under test: partial waves l<=L: delta_L - delta -> c/(L+1), c = 4pi int phi^2 r^3 dr, for the
# projected and the variational CI function; E_L - E -> C1/(L+1)^3, C1 = 2pi^2 int phi^2 r^5 dr;
# N leading natural orbitals: delta_N - delta -> CN N^(-1/3), CN = (4/pi) I74 (I34/6pi^2)^(1/3),
# Ip = int phi^p d3r; cc-pVXZ error ~ 1/X. Two-electron Darwin energy = -pi alpha^2 delta.
import numpy as np
from numpy.polynomial.legendre import legvander
from scipy.linalg import eigh
from scipy.special import roots_legendre, roots_laguerre, roots_jacobi, eval_legendre
from scipy.constants import alpha, physical_constants
from pyscf import gto
pi, Z, zeta = np.pi, 2.0, 1.9
to_cm = physical_constants['hartree-inverse meter relationship'][0] / 100
tail = lambda L: (L + 1) / ((L + 0.5) * (L + 1.5))
slope = lambda e1, e2, x1, x2: np.log(e1 / e2) / np.log(x2 / x1)

# Legendre components of r12 by quadrature in the angle
xg, wg = roots_legendre(600)
th, wth = pi * (xg + 1) / 2, pi * wg / 2
def u_component(l, a, b):
    u = np.sqrt((a - b)**2 + 4 * a * b * np.sin(th / 2)**2)
    return (l + 0.5) * np.sum(wth * np.sin(th) * u * eval_legendre(l, np.cos(th)))
for l in range(13):
    a, b = 0.7, 1.3
    assert abs(u_component(l, a, b) - a**(l+2)/((2*l+3)*b**(l+1)) + a**l/((2*l-1)*b**(l-1))) < 1e-10
    assert abs(u_component(l, 1, 1) + 1 / ((l - 0.5) * (l + 1.5))) < 1e-10
    assert abs(sum(u_component(k, 1, 1) for k in range(l + 1)) - tail(l)) < 1e-10
# spherical momentum cutoff K on (1+u/2)exp(-u^2); next term is 4/K^2 relative
K, ug = 40.0, 3.5 * (xg + 1)
fK = 2/pi * np.sum(3.5*wg * (1+ug/2)*np.exp(-ug**2) * (np.sin(K*ug) - K*ug*np.cos(K*ug)) / ug)
assert abs((fK - 1) * pi * K / 2 - 1) < 5e-3

# mapped Lobatto radial grid, kinetic matrix, multipoles of 1/r12 from the Poisson inverse
n, cmap, R, Lci = 140, 0.8, 14.0, 8
t = np.concatenate(([-1.0], roots_jacobi(n - 1, 1, 1)[0], [1.0]))
Pn = eval_legendre(n, t); wl = 2 / (n * (n + 1) * Pn**2); am = 2 * cmap / R
jac = cmap * (2 + am) / (1 + am - t)**2
Dm = np.outer(Pn, 1 / Pn) / (t[:, None] - t[None, :] + np.eye(n + 1)); np.fill_diagonal(Dm, 0)
Dm = Dm[:, 1:-1]; r = (cmap * (1 + t) / (1 + am - t))[1:-1]; W = (wl * jac)[1:-1]
sW = np.sqrt(np.outer(W, W)); lap = (Dm.T * (wl / jac)) @ Dm / sW; rr = np.outer(r, r)
def multipole(k):
    T = lap + np.diag(k * (k + 1) / r**2); s = 1 / np.sqrt(np.diag(T)); ss = np.outer(s, s)
    return (2*k + 1) * np.linalg.inv(T * ss) * ss / (rr * sW) + (rr / R**2)**k / R
Vk = np.array([multipole(k) for k in range(2 * Lci + 1)])
one = [np.linalg.eigh(lap / 2 + np.diag(l*(l+1) / (2*r**2) - Z / r)) for l in range(Lci + 1)]
eps = np.array([o[0] for o in one]); U = np.array([o[1] for o in one])
assert abs(eps[0, 0] + Z**2 / 2) < 1e-6 and abs(eps[1, 0] + Z**2 / 8) < 1e-6
assert abs(U[0][:, 0]**2 @ Vk[0] @ U[0][:, 0]**2 - 5 * Z / 8) < 1e-6
moment = lambda f, p, k: 4 * pi * np.sum(W * r**k * np.abs(f)**p)

# variational Hylleraas function in perimetric Laguerre form, no cusp imposed
def laguerre(x, m):
    T = [np.ones_like(x), 1 - x]
    for k in range(1, m):
        T.append(((2*k + 1 - x) * T[k] - k * T[k-1]) / (k + 1))
    return np.array(T)
def hylleraas(om):
    xq, wq = roots_laguerre(om + 3)
    x, y, z = (g.ravel() for g in np.meshgrid(xq, xq, xq, indexing='ij'))
    w = np.einsum('i,j,k->ijk', wq, wq, wq).ravel()
    r1, r2, u = (y + z/2) / (2*zeta), (x + z/2) / (2*zeta), (x + y) / (2*zeta)
    w = w * pi**2 * r1 * r2 * u / zeta**3
    Lx, Ly, Lz = (laguerre(q, om) for q in (x, y, z))
    dx, dy, dz = (A / 2 - np.cumsum(A, axis=0) for A in (Lx, Ly, Lz))
    idx = np.array([(i, j, k) for i in range(om+1) for j in range(i, om+1-i) for k in range(om+1-i-j)])
    i, j, k = idx.T
    sym = lambda A, B, C: (A[i] * B[j] + A[j] * B[i]) * C[k]
    B, Bx, By, Bz = sym(Lx, Ly, Lz), sym(dx, Ly, Lz), sym(Lx, dy, Lz), sym(Lx, Ly, dz)
    G1, Gu = zeta * (By - Bx + 2*Bz), zeta * (Bx + By - 2*Bz)
    cross = (G1 * (w * (r1**2 + u**2 - r2**2) / (2 * r1 * u))) @ Gu.T
    T = (G1 * w) @ G1.T + (Gu * w) @ Gu.T + cross + cross.T
    V = (B * (w * (1/u - Z/r1 - Z/r2))) @ B.T
    e, v = eigh(T + V, (B * w) @ B.T, subset_by_index=[0, 0]); v = v[:, 0]
    C = np.zeros((om + 1,) * 3); np.add.at(C, (i, j, k), v); np.add.at(C, (j, i, k), v)
    C *= np.sign(C.sum())
    return e[0], (v @ V @ v) / (v @ T @ v), C, len(v)
def u_polynomial(C, rs, rl):
    # psi at fixed r< , r> as a Legendre series in x, with u = r> + r< x
    om = len(C) - 1; xc = roots_legendre(om + 1)[0]
    a, b = np.repeat(rs, om + 1), np.repeat(rl, om + 1); u = b + a * np.tile(xc, len(rs))
    val = np.empty_like(u)
    for s in range(0, len(u), 20000):
        q = slice(s, s + 20000)
        A = laguerre(zeta*(b[q]+u[q]-a[q]), om).T @ C.reshape(om + 1, -1)
        A = np.einsum('pjk,kp->pj', A.reshape(-1, om+1, om+1), laguerre(2*zeta*(a[q]+b[q]-u[q]), om))
        val[q] = np.einsum('pj,jp->p', A, laguerre(zeta*(a[q]+u[q]-b[q]), om)) * np.exp(-zeta*(a[q]+b[q]))
    return val.reshape(len(rs), om + 1) @ np.linalg.inv(legvander(xc, om)).T
def partial_waves(C, rs, rl, lmax):
    om = len(C) - 1; xf, wf = roots_legendre(lmax + om); rho = (rs / rl)[:, None]
    f = u_polynomial(C, rs, rl) @ legvander(xf, om).T * wf * (1 + rho * xf)
    cs = -xf + rho * (1 - xf**2) / 2
    P0, P1, out = np.zeros_like(cs), np.ones_like(cs), []
    for l in range(lmax + 1):
        out.append((l + 0.5) * np.sum(f * P1, axis=1))
        P0, P1 = P1, ((2*l + 1) * cs * P1 - l * P0) / (l + 1)
    return np.array(out)
print(f"alpha = {alpha:.10f}, 1 Eh = {to_cm:.2f} cm^-1, exponent zeta = {zeta} a0^-1")
ref = {}
for om in (10, 14):
    E0, virial, C, nb = hylleraas(om); m = np.arange(om + 1); co = u_polynomial(C, r, r)
    phi = co @ (-1.0)**m; dphi = co @ ((-1.0)**(m + 1) * m * (m + 1) / 2) / r
    ref[om] = delta = moment(phi, 2, 2)
    print(f"Hylleraas order {om} ({nb} terms): E = {E0:.8f} Eh, delta = {delta:.6f} a0^-3")
c, m2, C1 = moment(phi, 2, 3), moment(phi, 2, 4), pi / 2 * moment(phi, 2, 5)
cusp = 4 * pi * np.sum(W * r**3 * phi * dphi) / c
I74, I34 = moment(phi, 1.75, 2), moment(phi, 0.75, 2)
CN = 4 / pi * I74 * (I34 / (6 * pi**2))**(1/3); CX = 3**(1/3) * CN
assert abs(virial + 2) < 1e-5 and abs(cusp - 0.5) < 0.01 and abs(ref[10] - ref[14]) < 1e-4
print(f"virial V/T = {virial:.7f}, r-weighted cusp ratio = {cusp:.4f} a0^-1")
print(f"c = {c:.5f} a0^-3, m2 = {m2:.5f} a0^-3, C1 = {C1:.5f} Eh (cusp factors absorbed)")
print(f"I74 = {I74:.5f} a0^-9/4, I34 = {I34:.4f} a0^3/4, CN = {CN:.5f} a0^-3, CX = {CX:.5f} a0^-3")
print(f"cutoff model K = {K:.0f} a0^-1: rise at u=0 = {fK-1:.6f}, 2/(pi K) = {2/(pi*K):.6f}")

# natural orbitals of each partial wave, and the projected partial sums
lno = 22; iu, ju = np.triu_indices(len(r)); pw = partial_waves(C, r[iu], r[ju], lno)
amp, diag = [], []
for l in range(lno + 1):
    M = np.zeros((len(r), len(r))); M[iu, ju] = pw[l]; M[ju, iu] = pw[l]
    ev, v = np.linalg.eigh(4 * pi / (2*l + 1) * M * rr * sW); o = np.argsort(-abs(ev))
    amp.append(ev[o]); diag.append(((2*l + 1) / (4*pi) * ev[o] * v[:, o]**2 / (W * r**2)[:, None]).T)
amp, diag = np.array(amp), np.array(diag); deg = (2 * np.arange(lno + 1) + 1)[:, None] + 0 * amp
norm = np.cumsum(np.sum(deg * amp**2, axis=1)); assert abs(norm[-1] - 1) < 1e-6
part = np.cumsum(partial_waves(C, r, r, 40), axis=0)
proj = [moment(part[L], 2, 2) / norm[min(L, lno)] for L in range(41)]
for L in (10, 20, 40):
    pred = c * tail(L) + m2 / 4 * tail(L)**2
    print(f"projected L={L}: error {proj[L]-delta:.6f}, predicted {pred:.6f} a0^-3")
    assert abs((proj[L] - delta) / pred - 1) < (0.03 if L == 10 else 0.015)

def lowest_state(D, apply_v):
    d = D.ravel(); B = np.empty((50, d.size)); HB = np.empty((50, d.size)); H = np.zeros((50, 50))
    v = np.zeros(d.size); v[np.argmin(d)] = 1
    for m in range(50):
        B[m] = v; HB[m] = d * v + apply_v(v.reshape(D.shape)).ravel()
        H[m, :m+1] = H[:m+1, m] = B[:m+1] @ HB[m]
        e, s = np.linalg.eigh(H[:m+1, :m+1]); x = s[:, 0] @ B[:m+1]
        v = (s[:, 0] @ HB[:m+1] - e[0] * x) / (d - d.min() + 1)
        if np.linalg.norm(v) < 1e-8:
            return e[0], x.reshape(D.shape)
        for _ in range(2):
            v -= (B[:m+1] @ v) @ B[:m+1]; v /= np.linalg.norm(v)
    raise RuntimeError("Davidson not converged")
# variational CI with l<=L on the radial grid
xa, wa = roots_legendre(40); Pa = legvander(xa, 2 * Lci); g = np.sqrt(2 * np.arange(Lci + 1) + 1)
ang = np.einsum('p,pa,pb,pk->abk', wa / 2, Pa[:, :Lci+1] * g, Pa[:, :Lci+1] * g, Pa)
Vll = np.tensordot(ang, Vk, axes=(2, 0)); Eci, dci = [], []
print("L, E_CI (Eh), delta_CI, delta_projected, (L+1)*error_CI (a0^-3), (L+1)^3*dE (Eh)")
for L in range(Lci + 1):
    A = U[:L+1]; At = A.transpose(0, 2, 1); Vs = Vll[:L+1, :L+1]
    e, x = lowest_state(eps[:L+1, :, None] + eps[:L+1, None, :],
                        lambda X: At @ np.einsum('abij,bij->aij', Vs, A @ X @ At) @ A)
    f = g[:L+1] @ np.einsum('aii->ai', A @ x @ At) / (4 * pi * W * r**2)
    Eci.append(e); dci.append(moment(f, 2, 2))
    print(f"{L} {e:.7f} {dci[L]:.6f} {proj[L]:.6f} {(L+1)*(dci[L]-delta):.5f} {(L+1)**3*(e-E0):.5f}")
c_ci = (81 * (dci[8] - delta) - 49 * (dci[6] - delta)) / 2; d_ci = (9 * dci[8] - 7 * dci[6]) / 2
p_relax = slope(abs(dci[4] - proj[4]), abs(dci[8] - proj[8]), 5, 9)
p_d, p_e = slope(dci[6]-delta, dci[8]-delta, 7, 9), slope(Eci[6]-E0, Eci[8]-E0, 7, 9)
assert abs(c_ci / c - 1) < 0.04 and abs(d_ci - delta) < 3e-4 and abs(p_d - 1) < 0.1
assert abs(729 * (Eci[8] - E0) / C1 - 1) < 0.06 and abs(p_e - 3) < 0.2
assert dci[8] < proj[8] and 1.4 < p_relax < 2.8
print(f"CI L=6,8: c estimate {c_ci:.5f}, extrapolated delta {d_ci:.6f} a0^-3")
print(f"CI exponents in L+1: delta {p_d:.3f}, energy {p_e:.3f}, CI minus projected {p_relax:.2f}")

# natural-orbital truncations: principal (n<=X) and by amplitude
def kept_error(mask):
    return moment(diag[mask].sum(axis=0), 2, 2) / np.sum((deg * amp**2)[mask]) - delta
order = np.argsort(-abs(amp).ravel()); count = np.cumsum(deg.ravel()[order])
ll, nn = np.indices(amp.shape); err_x = {}
print("X, error principal (a0^-3), (X+1/2)*error/CX, N by amplitude, error (a0^-3), N^(1/3)*error/CN")
for X in (2, 3, 4, 5, 7, 10, 14):
    err_x[X] = kept_error(ll + nn + 1 <= X)
    k = np.searchsorted(count, X * (X + 1) * (2*X + 1) // 6) + 1
    mask = np.zeros(amp.size, bool); mask[order[:k]] = True; mask = mask.reshape(amp.shape)
    ea, N = kept_error(mask), count[k - 1]; assert not mask[-1].any()
    print(f"{X} {err_x[X]:.6f} {(X+.5)*err_x[X]/CX:.3f} {N:.0f} {ea:.6f} {N**(1/3)*ea/CN:.3f}")
p_x = slope(err_x[10], err_x[14], 10.5, 14.5)
assert abs(N**(1/3) * ea / CN - 1) < 0.10 and abs(14.5 * err_x[14] / CX - 1) < 0.12 and 0.88 < p_x < 1.2
print(f"principal expansion exponent in X+1/2, X=10 to 14: {p_x:.3f}")

# full CI in cc-pVXZ
darwin = lambda d: -pi * alpha**2 * d * 1e6
print("X, functions, E (Eh), delta (a0^-3), X*error (a0^-3), Darwin (microEh)")
Ecc, dcc = {}, {}
for X, tag in zip((2, 3, 4, 5), 'dtq5'):
    mol = gto.M(atom='He 0 0 0', basis=f'cc-pv{tag}z', verbose=0); nb = mol.nao
    eo, O = eigh(mol.intor('int1e_kin') + mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'))
    eri = mol.intor('int2e').reshape((nb,) * 4).transpose(0, 2, 1, 3).reshape(nb * nb, nb * nb)
    e, x = lowest_state(eo[:, None] + eo[None, :],
                        lambda Y: O.T @ (eri @ (O @ Y @ O.T).ravel()).reshape(nb, nb) @ O)
    both = []
    for axis in ((0, 0, 1.0), (2/3, 2/3, 1/3)):
        mo = mol.eval_gto('GTOval_sph', np.outer(r, axis)) @ O
        both.append(moment(np.sum((mo @ x) * mo, axis=1), 2, 2))
    assert abs(both[0] - both[1]) < 1e-7
    Ecc[X], dcc[X] = e, both[0]
    assert e > Eci[X - 1] and dcc[X] > dci[X - 1]
    print(f"{X} {nb} {e:.6f} {dcc[X]:.6f} {X*(dcc[X]-delta):.5f} {darwin(dcc[X]):.3f}")
q_d, q_e = slope(dcc[4]-delta, dcc[5]-delta, 4, 5), slope(Ecc[4]-E0, Ecc[5]-E0, 4, 5)
ex1, ex3 = 5 * dcc[5] - 4 * dcc[4], (125 * dcc[5] - 64 * dcc[4]) / 61
assert 0.7 < q_d < 1.5 and q_e > 2.5 and abs(ex1 - delta) < abs(ex3 - delta) < dcc[5] - delta
print(f"cc-pVXZ exponents in X, X=4 to 5: delta {q_d:.2f}, energy {q_e:.2f}")
for name, d in (("reference", delta), ("cc-pV5Z", dcc[5]), ("Q5 X^-1", ex1), ("Q5 X^-3", ex3)):
    print(f"{name}: delta {d:.6f} a0^-3, Darwin {darwin(d):.3f} microEh = "
          f"{darwin(d)*1e-6*to_cm:.4f} cm^-1, error {100*(d/delta-1):.2f} %")
print(f"Darwin prefactors: -pi a^2 c = {darwin(c):.3f}, -pi a^2 CX = {darwin(CX):.3f} microEh")
print(f"c/delta = {c/delta:.4f}, CN/delta = {CN/delta:.4f}, CX/delta = {CX/delta:.4f}")
print(f"for 1 %: L+1 = {100*c/delta:.0f}, X = {100*CX/delta-0.5:.0f}, N = {(100*CN/delta)**3:.2e} orbitals")
print("checks complete")
```

It prints:

```
alpha = 0.0072973526, 1 Eh = 219474.63 cm^-1, exponent zeta = 1.9 a0^-1
Hylleraas order 10 (161 terms): E = -2.90372426 Eh, delta = 0.106424 a0^-3
Hylleraas order 14 (372 terms): E = -2.90372436 Eh, delta = 0.106371 a0^-3
virial V/T = -2.0000000, r-weighted cusp ratio = 0.4990 a0^-1
c = 0.04284 a0^-3, m2 = 0.02317 a0^-3, C1 = 0.02474 Eh (cusp factors absorbed)
I74 = 0.14817 a0^-9/4, I34 = 1.4662 a0^3/4, CN = 0.05498 a0^-3, CX = 0.07930 a0^-3
cutoff model K = 40 a0^-1: rise at u=0 = 0.015956, 2/(pi K) = 0.015915
projected L=10: error 0.003937, predicted 0.003951 a0^-3
projected L=20: error 0.002049, predicted 0.002054 a0^-3
projected L=40: error 0.001046, predicted 0.001049 a0^-3
L, E_CI (Eh), delta_CI, delta_projected, (L+1)*error_CI (a0^-3), (L+1)^3*dE (Eh)
0 -2.8790288 0.155764 0.158709 0.04939 0.02470
1 -2.9005162 0.128451 0.129573 0.04416 0.02566
2 -2.9027669 0.120846 0.121373 0.04343 0.02585
3 -2.9033211 0.117160 0.117467 0.04316 0.02581
4 -2.9035186 0.114974 0.115177 0.04302 0.02572
5 -2.9036057 0.113525 0.113671 0.04293 0.02563
6 -2.9036499 0.112494 0.112605 0.04286 0.02555
7 -2.9036746 0.111722 0.111811 0.04281 0.02547
8 -2.9036895 0.111123 0.111197 0.04277 0.02541
CI L=6,8: c estimate 0.04244, extrapolated delta 0.106324 a0^-3
CI exponents in L+1: delta 1.009, energy 3.021, CI minus projected 1.71
X, error principal (a0^-3), (X+1/2)*error/CX, N by amplitude, error (a0^-3), N^(1/3)*error/CN
2 0.038781 1.223 5 0.038781 1.206
3 0.025467 1.124 14 0.025467 1.116
4 0.019034 1.080 30 0.019034 1.076
5 0.015218 1.055 55 0.015218 1.053
7 0.010893 1.030 140 0.010893 1.029
10 0.007658 1.014 385 0.007658 1.013
14 0.005494 1.005 1038 0.005490 1.011
principal expansion exponent in X+1/2, X=10 to 14: 1.029
X, functions, E (Eh), delta (a0^-3), X*error (a0^-3), Darwin (microEh)
2 5 -2.887595 0.147446 0.08215 -24.667
3 14 -2.900232 0.132015 0.07693 -22.085
4 30 -2.902411 0.124646 0.07310 -20.853
5 55 -2.903152 0.120563 0.07096 -20.170
cc-pVXZ exponents in X, X=4 to 5: delta 1.13, energy 3.72
reference: delta 0.106371 a0^-3, Darwin -17.795 microEh = -3.9056 cm^-1, error 0.00 %
cc-pV5Z: delta 0.120563 a0^-3, Darwin -20.170 microEh = -4.4267 cm^-1, error 13.34 %
Q5 X^-1: delta 0.104231 a0^-3, Darwin -17.437 microEh = -3.8270 cm^-1, error -2.01 %
Q5 X^-3: delta 0.116279 a0^-3, Darwin -19.453 microEh = -4.2694 cm^-1, error 9.32 %
Darwin prefactors: -pi a^2 c = -7.167, -pi a^2 CX = -13.267 microEh
c/delta = 0.4028, CN/delta = 0.5169, CX/delta = 0.7455
for 1 %: L+1 = 40, X = 74, N = 1.38e+05 orbitals
checks complete
```
